\section*{Capacitive matching of a photodiode to its input transistor, part 2}

The problem is to choose the gate width $W$ of an input transistor so that the series noise charge $N$ (rms, in electrons) is least. $C_D$ is all input capacitance independent of $W$, including the feedback capacitance $C_f$; $C_G$ is the whole gate capacitance, $C_T=C_D+C_G$ and $x=C_G/C_D$. The channel has length $L$, overdrive $V$, mobility $\mu$ and insulator capacitance $C_{ox}$ per area. The transconductance is $g_m$, the drain current $I=g_mV/2$, the load impedance $Z$, and $m_e$ the electron mass. With gate charge $Q$ and transit frequency $f_T=\omega_T/2\pi$,
\begin{equation}
C_G=\frac{dQ}{dV}=\frac23WLC_{ox},\qquad
f_T=\frac{g_m}{2\pi C_G}=\frac{3\mu V}{4\pi L^2}.
\label{ft}
\end{equation}

White drain noise has one-sided density $4\Theta\gamma g_m$, with $\Theta=k_BT$ and $\gamma=2/3$. A unit charge gives the pulse $(t/\tau)\exp(1-t/\tau)$; $f$ is frequency and $y=2\pi f\tau$. At fixed $L$, $V$ and overall response, the optimum is $C_G=C_D$ (matching):
\begin{equation}
N^2=\frac{\exp(2)\,\gamma\Theta}{2\tau\omega_T}\,\frac{(C_D+C_G)^2}{C_G},
\qquad
N^2_{\min}=\frac{2\exp(2)\,\gamma\Theta C_D}{\tau\omega_T}.
\label{main}
\end{equation}
Formulas are in atomic units; in SI the right-hand sides of (\ref{main}) are divided by $e^2$.

At fixed $I$, $g_m\propto\sqrt W$ and the optimum is $C_G=C_D/3$, with $N^2$ 0.77 times that at $C_G=C_D$.

Channel fluctuations also induce charge on the gate. For thermal noise this moves the fixed-overdrive optimum to $x=1.054$ and multiplies the minimum $N^2$ by 0.849.

Flicker noise comes from insulator traps, with density $N_t$ per volume and energy and decay length $\lambda$. The simplest estimate assumes a uniform threshold shift, traps at the interface and no induced gate charge:
\begin{equation}
S_v=\frac{N_t\Theta\lambda}{WLC_{ox}^2f}.
\end{equation}
This gate voltage density crosses the white one, $4\Theta\gamma/g_m$, at $f_c$, and $N^2_{\rm fl}/N^2_{\rm white}=4\tau f_c$. Induced charge replaces $C_T$ by $C_D+\tfrac32C_G$ in the equivalent input charge.

A dark current $I_d$ adds $\exp(2)I_d\tau/4$ to $N^2$; a feedback resistor $R_f$ acts like $I_d=2\Theta/R_f$.

\section{Worked example}

A thin-film In$_2$O$_3$ transistor reads a small photodiode on a photonic chip at 300~K. The inputs are $\mu=40$~cm$^2$/Vs, $L=1000$~nm, $V=1$~V and $C_{ox}=1.417$~$\mu$F/cm$^2$. The photodiode, stray and feedback capacitances are 60, 30 and 10~fF, so $C_D=100$~fF. The peaking time is $\tau=5$~ns. From (\ref{ft}),
\begin{equation}
f_T=\frac{3\times40\times1}{4\pi\times(10^{-4})^2}\ \mathrm{s^{-1}}
=955\ \mathrm{MHz},
\end{equation}
with lengths in cm. The band frequency $1/(2\pi\tau)$ is $1/30$ of this. The noise integrand $y^2/(1+y^2)^2$ falls only as $1/y^2$, however, so 21\% of the white $N^2$ comes from above $f_T/5$ and 4\% from above $f_T$. A distributed model of the channel changes $N^2$ by under 1\% if the integral stops at $3f_T$ and by 3\% at $10f_T$, and by much more beyond, so the values below assume that the real filter rolls off by a few $f_T$. Matching requires
\begin{equation}
W=\frac{C_D}{(2/3)LC_{ox}}=10.6\ \mu\mathrm m,\qquad
g_m=\omega_TC_D=0.60\ \mathrm{mS},
\end{equation}
and $I=g_mV/2=0.30$~mA. A numerical search over width, with the feedback node equations solved at each frequency and the same overall response imposed at every width, also gives $C_G=100$~fF. The loop gain $Zg_mC_f/C_T$ is only 0.3 for a 10~k$\Omega$ load, so that response requires readjusting the filter. If the filter is instead kept as designed for $C_G=C_D$ and $N$ is referred to the pulse peak, the best ratio is 0.93 for 10~k$\Omega$ in parallel with 50~fF, where matching costs 0.1\% in $N^2$, and 0.5 for 1~M$\Omega$ in parallel with 50~fF, where it costs 10\%.

For the noise, $\Theta/e=0.02585$~V, $C_D/e=6.24\times10^5$~V$^{-1}$ and $\omega_T\tau=30$. Hence
\begin{equation}
N^2_{\min}=\frac{2\times7.389\times(2/3)\times0.02585
\times6.24\times10^5}{30}\simeq5300,
\end{equation}
or $N_{\min}=73$ electrons rms, equivalent to 11.7~aC.

The other sources, at the same width, are:
\begin{itemize}
\item Flicker noise, for $N_t=10^{19}$ per eV\,cm$^3$ and $\lambda=0.1$~nm: $f_c=17$~MHz and $4\tau f_c=0.34$, so $N^2\simeq1800$ without induced gate charge, or $1800\times(5/4)^2\simeq2800$ with it for a uniform shift.
\item Dark current of 10~nA: 312 electrons pass in 5~ns, and multiplication by $7.389/4$ gives $N^2=576$.
\item A 10~M$\Omega$ feedback resistor: $N^2=298$.
\item A source contact of 500~$\Omega\,\mu$m, or 47~$\Omega$ at this width: its voltage noise relative to that of the channel is $g_mR/\gamma\simeq0.0425$. A voltage $v_s$ at the source also moves the gate, by $C_Gv_s/C_T$, so the gate-source voltage changes by only $-C_Dv_s/C_T$. The equivalent input charge is then $C_Dv_s$ in magnitude, where channel noise has $C_T$ in place of $C_D$. At $C_G=C_D$ this brings a factor $1/4$, so $N^2\simeq5300\times0.0425/4\simeq56$. This term varies as $C_D^2/W$ and moves the optimum up by about 2\%.
\end{itemize}
Added to the white noise, these give about 90 electrons rms. Induced gate noise, thermal or from traps, is not included in this sum. Nor is the noise of a cascode, which grows as $(f/f_T)^2$. In a lumped estimate a device of equal size adds 4\% of the white $N^2$ if the response is held fixed up to $f_T$ and 12\% up to $3f_T$; if its pole is left in the response it adds 6\% and removes about as much of the input-device noise. Nor is the noise of the drain load. A load resistor $R_L$ adds a drain noise density $4\Theta/R_L$, a fraction $b=1/(\gamma g_mR_L)$ of the channel noise at $C_G=C_D$. For 10~k$\Omega$, which drops 3~V at 0.30~mA, $b=0.25$, $N^2$ rises by about 1300 and the total becomes 97 electrons. A load whose noise scales with $W$ acts like a larger $\gamma$ and leaves the optimum in place. A fixed resistor gives $N^2\propto(1+x)^2(1/x+b/x^2)$, with its minimum at $x=(1+\sqrt{1+8b})/2$, or 1.37 here.

\section{Comparison with real devices}

The In$_2$O$_3$ and photodiode values are rough typical ones, not a fit to a device. Trap density and contact resistance depend strongly on processing. The assumption of purely white noise is the one most strongly broken here: in the simplest estimate the assumed traps raise $N^2$ by 34\% and $N$ from 73 to about 84 electrons. With induced gate charge counted for both thermal and trap noise, a uniform threshold shift moves the best $C_G/C_D$ to about 0.9. Independent traps in the gradual-channel model give a flicker term that diverges logarithmically at pinch-off. It is about 2.5 times the simplest estimate if the last 10~nm of the channel is cut off, 4.6 times for 1~nm, and 5.5 times if diffusion current provides the cutoff. Over this range the best ratio is about 0.6--0.75, and keeping $C_G=C_D$ costs 2--8\% in $N^2$. With these factors and induced thermal noise, the total of about 90 electrons at $C_G=C_D$ becomes about 99--124, before load and cascode noise. Gate overlap of 100~nm at each edge must be counted in $C_G$. It raises the capacitance per width by 1.3, lowers $f_T$ by the same factor, reduces the matched width to 8.1~$\mu$m and raises the white $N^2$ by 30\%.

Smaller corrections follow from the same inputs. The mean drift velocity $\mu V/L$ is 4\% of a rough saturation velocity of $10^7$~cm/s, although the local field near the drain is higher; velocity saturation lowers $f_T$ by about 1--7\%, depending on the form of the velocity--field law. The electrons at the source are degenerate, with a Fermi energy of 0.105~eV for a parabolic mass of $0.2\,m_e$ and the full charge $C_{ox}V$; the reduced capacitance found below brings it to 0.08--0.085~eV, and band nonparabolicity lowers it further. The resulting series quantum capacitance lowers the effective $C_{ox}$ by about 10\% there. If that reduction is taken as uniform, $f_T$ is unchanged and the matched width grows by about 11\%. This counts the density of states only; the depth of the charge in a 3~nm film brings the total reduction at the source to about 19--23\% for a film permittivity between 15 and 9. One-dimensional heat flow through a 500~nm layer below the transistor gives 15~K of heating at 1.5~V drain bias, which would raise $N^2$ by 5\% through $\Theta$ at fixed mobility. This is an upper estimate: heat spreads sideways and is released mostly near the drain, where slices contribute little noise, so the noise-weighted rise is nearer 8~K, or under 3\%. The insulator field is 1~MV/cm, against a rough breakdown field of 5~MV/cm. Tunnelling through an ideal 2~eV barrier is negligible, near $10^{-24}$~A, or a few times $10^{-22}$~A if the 0.21~eV confinement energy of a 3~nm film is subtracted from the barrier; leakage through defects is not covered by that estimate. These figures take a tunnelling mass of $0.2\,m_e$ in the insulator; $0.11\,m_e$ gives about $10^{-17}$~A, still negligible.

To apply the rule, choose length and overdrive first, then obtain $g_m$ and the total $C_G$ per width at that bias, including overlap. Set $W$ so that $C_G$ equals the sum of the fixed capacitances, or somewhat less if flicker noise is comparable with the white noise; load or second-stage noise that does not scale with $W$ pushes the optimum the other way. If the total current is prescribed instead, start from $C_G=C_D/3$ and check that the required overdrive is allowed and is well above $\Theta/e$; near threshold $g_m$ no longer grows as $\sqrt W$ and the ratio $1/3$ does not hold. The ratio $1/3$ is for white drain noise alone and a constant mobility. A mobility growing as the power $\alpha$ of the local charge, as in films with tail states, gives $1/(3+2\alpha)$, or $1/4$ for $\alpha=1/2$; a mobility that falls with overdrive raises the ratio. At constant mobility the source contact of the example moves it to 0.37. Induced gate noise moves it to 0.39, and trap-number flicker noise, whose gate density does not depend on overdrive, moves it to about 0.5 in the example, where $1/3$ costs about 4\% in $N^2$. Flicker noise from mobility fluctuations (Hooge type) has a gate density that grows in proportion to the overdrive; at the same size for $C_G=C_D$ it moves the ratio to 0.7--0.75, where $1/3$ costs about 22\%. The drain bias must stay above the raised overdrive, which is 1.73~V at $C_G=C_D/3$ in the example. The same current then heats a third of the area: with a drain bias near 2.2~V the noise-weighted rise is about 35~K, which at fixed mobility moves the ratio to about 0.43 and turns the factor 0.77 into about 0.84. The numerical output below lists the values used here, except that its contact term (225) and its total (90.5) omit the factor $1/4$; with that factor they are 56 and 89.6.

\section*{Computed results}
\begin{verbatim}
Temperature: 300 K
Thermal energy: 0.02585 eV
Mobility (rough): 40 cm2/Vs
Gate length: 1000 nm
Gate overdrive: 1 V
Insulator relative permittivity (rough): 16
Insulator thickness: 10 nm
Insulator capacitance: 1.417 uF/cm2
Photodiode capacitance: 60 fF
Stray capacitance: 30 fF
Feedback capacitance: 10 fF
C_D total: 100 fF
C_D total, converted: 1.698e+07 atomic units
Pulse peaking time: 5 ns
Transit frequency: 954.9 MHz
1/(2 pi tau) over transit frequency: 0.03333
Noise factor gamma from slices: 0.6667
Optimum width: 10.59 um
Optimum C_G from search: 100 fF
Transconductance: 0.6 mS
Drain current: 0.3 mA
Minimum N^2: 5299 electrons^2
Minimum N: 72.79 electrons rms
Minimum N, converted: 11.66 aC rms
C_G/C_D = 0.25: N = 90.99 electrons, N^2/min = 1.5625
C_G/C_D = 0.50: N = 77.21 electrons, N^2/min = 1.1250
C_G/C_D = 1.00: N = 72.79 electrons, N^2/min = 1.0000
C_G/C_D = 2.00: N = 77.21 electrons, N^2/min = 1.1250
C_G/C_D = 4.00: N = 90.99 electrons, N^2/min = 1.5625
Fixed-current optimum C_G/C_D: 0.3333
Optimum C_G/C_D with induced gate noise: 1.054
N^2 factor with induced gate noise: 0.8493
Trap density (rough): 1e+19 /(eV cm3)
Trap decay length (rough): 0.1 nm
Flicker corner: 17 MHz
Flicker N^2: 1.8e+03 electrons^2
Dark current 10 nA: N^2 = 576 electrons^2
Feedback resistor 10 Mohm: N^2 = 298 electrons^2
Source contact 500 ohm um: N^2 = 225 electrons^2
N with these four added: 90.5 electrons rms
Overlap 100 nm per edge: width 8.14 um, N^2 factor 1.3
Mean drift velocity over 1e+07 cm/s (rough): 0.04
Mass 0.2 m_e (rough), film 3 nm
Sheet density at source: 8.84e+12 /cm2
Fermi energy above band edge: 0.105 eV
Subband spacing: 0.627 eV
Insulator over quantum capacitance: 0.108
Layer below: 500 nm, 1.4 W/(m K) (rough)
Self-heating at 1.5 V drain bias: 15.2 K
Insulator field: 1 MV/cm; breakdown (rough): 5 MV/cm
Tunnel barrier (rough): 2 eV; exponent 55.9
Gate tunnel current estimate: 2e-24 A
\end{verbatim}
